# Binding in a thin quantum well with unequal masses

An electron in a semiconductor layer moves with an effective mass that changes at the interfaces. Consider a symmetric well of width $L$ and depth $V_0$ centred at $x=0$, with mass $m_w$ inside and $m_b$ in the barriers. The barriers are infinitely thick, there is no motion in the plane of the layer, and the Hamiltonian is

$$H=-\frac{\hbar^2}{2}\frac{d}{dx}\frac{1}{m(x)}\frac{d}{dx}+V(x),$$

with $V=-V_0$ for $|x|<L/2$ and $V=0$ outside. This ordering of mass and derivatives is part of the model. The binding energy $B>0$ is measured down from the barrier edge, so a bound state has energy $E=-B$. The problem asks which of the two masses controls $B$ when the well is thin.

### (a) Find the equation that fixes the binding energy. How many bound states does a thin well have?

**Solution.** Write the wave equation as

$$\frac{\hbar^2}{2}\left(\frac{\psi'}{m}\right)'=(V-E)\psi$$

and integrate it over a short interval around an interface. The right side is finite, so its integral vanishes as the interval shrinks. Therefore $\psi'/m$ is continuous, as is $\psi$ itself.

Inside the well $\psi''=-k^2\psi$, and outside $\psi''=\kappa^2\psi$, with

$$k^2=\frac{2m_w(V_0-B)}{\hbar^2},\qquad \kappa^2=\frac{2m_bB}{\hbar^2}.$$

The well is symmetric, so its states are even or odd. An even state is $A\cos kx$ inside and $Ce^{-\kappa|x|}$ outside. At $x=L/2$ the two conditions read

$$A\cos\frac{kL}{2}=Ce^{-\kappa L/2},\qquad -\frac{k}{m_w}A\sin\frac{kL}{2}=-\frac{\kappa}{m_b}Ce^{-\kappa L/2}.$$

Dividing the second by the first gives

$$\frac{k}{m_w}\tan\frac{kL}{2}=\frac{\kappa}{m_b}. \tag{1}$$

An odd state, $\sin kx$ inside, requires $(k/m_w)\cot(kL/2)=-\kappa/m_b$. The cotangent must be negative, which needs $kL>\pi$. Since $k$ cannot exceed $\sqrt{2m_wV_0}/\hbar$, no odd state exists when $\sqrt{2m_wV_0}\,L/\hbar<\pi$.

Under the same condition there is one even state. As $B$ rises from $0$ to $V_0$, the left side of (1) falls steadily from a positive value to zero while the right side rises from zero, so they cross once. A thin well thus has one bound state, however shallow it is.

### (b) Take $L\to0$ at fixed depth and fixed masses. How does $B$ depend on each mass, and what does the answer owe to the interface condition?

**Solution.** Because $k^2L^2\le 2m_wV_0L^2/\hbar^2$, the argument of the tangent tends to zero, and $\tan(kL/2)$ may be replaced by $kL/2$. The left side of (1) becomes

$$\frac{k}{m_w}\,\frac{kL}{2}=\frac{k^2L}{2m_w}=\frac{(V_0-B)L}{\hbar^2}.$$

The well mass has cancelled. One factor $m_w$ came from $k^2$, because a heavier particle has a more strongly curved wave function. The other came from $\psi'/m$, because the same slope then counts for less at the interface.

Equation (1) now gives $\kappa=m_b(V_0-B)L/\hbar^2$. This is proportional to $L$, so $B=\hbar^2\kappa^2/(2m_b)$ is of order $L^2$ and can be dropped beside $V_0$. Call the resulting limits $\kappa_0$ and $B_0$:

$$\kappa_0=\frac{m_bV_0L}{\hbar^2},\qquad B_0=\frac{\hbar^2\kappa_0^2}{2m_b}=\frac{m_bV_0^2L^2}{2\hbar^2}. \tag{2}$$

At leading order the binding energy is proportional to the barrier mass and independent of the well mass.

To see the role of the interface condition, suppose that $\psi'$ were continuous instead of $\psi'/m$. Then $k\tan(kL/2)=\kappa$, and the thin limit would be

$$\kappa=\frac{k^2L}{2}=\frac{m_wV_0L}{\hbar^2},\qquad B=\frac{m_w^2V_0^2L^2}{2m_b\hbar^2}=\left(\frac{m_w}{m_b}\right)^2B_0.$$

The well mass would not drop out, and the barrier mass would enter inversely. That condition is inconsistent with $H$. With $\psi$ itself continuous, it would also make the current $(\hbar/m)\,\mathrm{Im}(\psi^*\psi')$ of a travelling wave jump at the interface, so particles would not be conserved.

Conservation of particles does not, however, single out $H$. Every ordering $-\frac{\hbar^2}{2}\,m^{a}\frac{d}{dx}m^{s}\frac{d}{dx}m^{a}$ with $2a+s=-1$ is Hermitian and conserves the current. It makes $m^{a}\psi$ and $m^{s}(m^{a}\psi)'$ continuous, so (1) becomes $m_w^{s}\,k\tan(kL/2)=m_b^{s}\,\kappa$ and the thin limit is $B=(m_w/m_b)^{2(1+s)}B_0$. The $H$ used here is $s=-1$, and $s=0$ gives back $k\tan(kL/2)=\kappa$. The cancellation of the well mass is a property of the ordering $s=-1$.

### (c) Find the first correction. When does the well mass return?

**Solution.** Define three pure numbers,

$$b=\frac{B}{V_0},\qquad \beta=\frac{m_bV_0L^2}{2\hbar^2},\qquad w=\frac{m_wV_0L^2}{2\hbar^2}.$$

Then $B_0=\beta V_0$ and $(kL/2)^2=w(1-b)$. Using $\tan x=x+x^3/3+\dots$, equation (1) becomes

$$\frac{V_0L}{\hbar^2}(1-b)\left[1+\frac{w(1-b)}{3}+\dots\right]=\frac{1}{\hbar}\sqrt{\frac{2B}{m_b}}.$$

Multiply both sides by $\hbar\sqrt{m_b/(2V_0)}$. The right side turns into $\sqrt b$, and the prefactor on the left into $\sqrt\beta$:

$$\sqrt b=\sqrt\beta\,(1-b)\left[1+\frac{w(1-b)}{3}+\dots\right].$$

Square this and keep first-order terms in the bracket, where $b$ may be replaced by its leading value $\beta$:

$$b=\beta\left(1-2\beta+\frac{2w}{3}+\dots\right).$$

Restoring the units,

$$B=B_0\left[1-\frac{V_0L^2}{\hbar^2}\left(m_b-\frac{m_w}{3}\right)+\dots\right]. \tag{3}$$

The term in $m_b$ lowers $B$: the state lies below the barrier edge, so the wave function curves less inside the well than $V_0$ alone would make it. The term in $m_w$ raises $B$ through the cubic term of the tangent. The two cancel at $m_w=3m_b$.

Result (2) is therefore reliable when both $\beta\ll1$ and $w\ll1$. Two further cases show what these conditions mean.

First, let $L\to0$ with the product $V_0L$ held fixed, so that the well becomes deeper as it narrows. Then $B_0$ stays constant, while $\beta$ and $w$ vanish in proportion to $L$. Equation (2) becomes the result for a zero-range well.

Second, let the well mass be so large that $w$ is of order one while $b$ remains small. Neglecting $b$ in $k$ gives $kL/2=\sqrt w$, and (1) yields

$$\kappa=\frac{m_b}{m_w}\,\frac{2\sqrt w}{L}\tan\sqrt w=\kappa_0\frac{\tan\sqrt w}{\sqrt w},\qquad B=B_0\frac{\tan^2\sqrt w}{w}.$$

The second form of $\kappa$ uses $m_w=2\hbar^2w/(V_0L^2)$. Now the well mass matters at leading order, even though the state is weakly bound. The expression needs $B\ll V_0$, and the nearer $\sqrt w$ comes to $\pi/2$ the smaller $b$ must be, because the tangent then responds strongly to the neglected change in $k$. For $\beta=0.044$ and $w=1$ it is already 30 % too high although $b=0.08$. For small $w$ it gives $1+2w/3$, in agreement with (3).

### (d) Where in the structure are the particle and its energy? Use this to explain the roles of the masses.

**Solution.** For a normalized state the energy can be written

$$E=\int\left(\frac{\hbar^2}{2m}|\psi'|^2+V|\psi|^2\right)dx.$$

It is stationary under small changes of $\psi$. When a parameter changes, the first-order change of $E$ therefore comes from the explicit appearance of that parameter alone. Let $P_w$ be the probability of finding the electron in the well, and $T_w$ and $T_b$ the kinetic energies stored in the well and in the barriers. Since $B=-E$,

$$P_w=\frac{\partial B}{\partial V_0},\qquad T_w=m_w\frac{\partial B}{\partial m_w},\qquad T_b=m_b\frac{\partial B}{\partial m_b}.$$

Equations (2) and (3) then give, each to its leading order,

$$P_w=\frac{2B_0}{V_0}=2\beta=\kappa_0L,\qquad T_w=\frac{2w}{3}B_0,\qquad T_b=B_0.$$

The potential energy is $-V_0P_w=-2B_0$, and the sum $B_0-2B_0=-B_0$ is the correct total. The well mass drops out because almost no kinetic energy is stored where that mass applies. The slope rises from zero at the centre to $m_w/m_b$ times the barrier slope at the edge, so it is not small there. The well is, however, far shorter than the tail, so the wave function is nearly flat across it and nearly all of $\int|\psi'|^2dx$ lies in the barriers.

The dependence on $m_b$ can also be read from the trial function $\sqrt\kappa\,e^{-\kappa|x|}$. For $\kappa L\ll1$ its energy is

$$E(\kappa)\approx\frac{\hbar^2\kappa^2}{2m_b}-\kappa LV_0.$$

Setting the derivative to zero gives $\kappa=m_bV_0L/\hbar^2$, and inserting this returns $E=-B_0$. A heavier barrier mass makes a short tail cheaper in kinetic energy. The state contracts, overlaps the well more, and is bound more deeply.

### (e) Evaluate the model for a 1 nm InGaAs well in GaAs. Where does the thin-well formula stop being useful?

**Solution.** For about 20 % indium, take the rough typical values $V_0=0.10$ eV, $m_w=0.058\,m_e$ and $m_b=0.067\,m_e$. With $\hbar^2/m_e=0.0762$ eV nm²,

$$\beta=\frac{0.067\times0.10\times1^2}{2\times0.0762}=0.0440,\qquad w=\frac{0.058\times0.10\times1^2}{2\times0.0762}=0.0381.$$

Hence $B_0=\beta V_0=4.40$ meV. The correction factor is $1-0.0879+0.0254=0.9375$, which gives 4.12 meV. Solving (1) numerically with a bracketing root finder gives $B=4.14$ meV, or $6.63\times10^{-22}$ J. The leading formula is 6 % above this root.

Now change one mass at a time, with depth and width fixed. Doubling the well mass raises the root by 2.3 %, while doubling the barrier mass raises it by 85 %. The second figure falls short of 100 % because the correction $-2\beta$ grows with $m_b$. With $\psi'$ continuous, the root would be 3.17 meV.

Diagonalizing $H$ with finite elements gives the division of the energy. The probability in the well is 8.0 %, against the leading estimate $2\beta=8.8$ %. The kinetic energy is 0.09 meV in the well and 3.81 meV in the barriers, and the potential energy is $-8.04$ meV. The tail decays over $1/\kappa=11.7$ nm, more than ten times the well width.

At fixed depth and masses, the width changes the result as follows.

| $L$ (nm) | $B_0$ (meV) | Eq. (3) (meV) | Root of (1) (meV) |
|---|---|---|---|
| 0.5 | 1.10 | 1.08 | 1.08 |
| 1.0 | 4.40 | 4.12 | 4.14 |
| 2.0 | 17.6 | 13.2 | 14.2 |
| 4.0 | 70.3 | −0.06 | 37.0 |

At 4 nm, $\beta$ is sixteen times its value at 1 nm, or 0.70, and the expansion has failed. The leading formula gives nearly twice the root. The correction in (3) has grown to the size of the leading term and cancels it, so the negative entry has no physical meaning.

### (f) An electric field $F$ tilts the barriers. How long does the electron stay bound?

**Solution.** In a uniform field the potential falls without limit on one side, so the electron can tunnel out and the bound state becomes a resonance. Since $\kappa L=0.085$ is small here, replace the well by a zero-range well with the same $B$ and $\kappa$. Measure length in units of $1/\kappa$ and energy in units of $B$, with $y=\kappa x$ and $\varepsilon=E/B$. Away from $y=0$,

$$-u''-fy\,u=\varepsilon u,\qquad f=\frac{F}{F^*},\qquad F^*=\frac{B\kappa}{e}.$$

At $F^*$ the potential drops by $B$ over one decay length. The field-free state $e^{-|y|}$ shows that the well imposes the slope jump $u'(0^+)-u'(0^-)=-2u(0)$.

With $z=-f^{1/3}(y+\varepsilon/f)$ the equation becomes $u_{zz}=zu$, whose solutions are Airy functions. On the left $u$ must decay, which selects $\mathrm{Ai}(z)$. On the right the wave must travel outward, which selects $\mathrm{Ai}(z)-i\,\mathrm{Bi}(z)$. Insert both into the jump condition, using $dz/dy=-f^{1/3}$ and the Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\mathrm{Bi}=1/\pi$:

$$\mathrm{Ai}(z)\left[\mathrm{Bi}(z)+i\,\mathrm{Ai}(z)\right]=\frac{f^{1/3}}{2\pi},\qquad z=-\varepsilon f^{-2/3}. \tag{4}$$

For a weak field $z$ is large, and

$$\mathrm{Ai}\,\mathrm{Bi}\approx\frac{1}{2\pi\sqrt z},\qquad \mathrm{Ai}^2\approx\frac{e^{-4z^{3/2}/3}}{4\pi\sqrt z}.$$

The first term alone gives $z=a\equiv f^{-2/3}$, that is, $\varepsilon=-1$. Let the second term shift the root to $a+i\eta$. The imaginary part of (4) is then

$$-\frac{\eta}{4\pi a^{3/2}}+\frac{e^{-4a^{3/2}/3}}{4\pi a^{1/2}}=0,\qquad\text{so}\qquad \eta=a\,e^{-4/(3f)}.$$

Because $\varepsilon=-zf^{2/3}$, the imaginary part of $\varepsilon$ is $-e^{-4/(3f)}$. The probability decays as $e^{-\Gamma t/\hbar}$ with $\Gamma=-2\,\mathrm{Im}\,E$, hence

$$\Gamma\approx2B\exp\left(-\frac{4F^*}{3F}\right),\qquad F\ll F^*.$$

For the 1 nm well, $F^*=4.14\ \mathrm{mV}/11.7\ \mathrm{nm}=3.5$ kV/cm. Take a residual field of 0.5 kV/cm that extends well beyond the tunnelling exit, which lies $B/(eF)=83$ nm from the well. The exponent is then $-9.4$, and the lifetime $\hbar/\Gamma$ is 0.98 ns. Solving (4) numerically for its complex root gives 1.13 ns. The lifetime from the weak-field law is thus about 13 % below the resonance value at $F/F^*=0.14$. The finite 1 nm well in the same field also gives 1.13 ns. Because $B$ enters the exponent, the lifetime is very sensitive to the layer: a depth 10 % smaller or larger gives 0.12 ns or 18 ns, and a width 0.28 nm smaller or larger gives about 0.009 ns or 7 μs.

### (g) Which real structure can this model describe, and which neglected effects matter most?

**Solution.** The model assumes flat barriers, which an unbiased p-i-n diode does not have. There a built-in voltage of roughly 1.4 V across 300 nm gives 47 kV/cm, thirteen times $F^*$, so the binding energy found here loses its meaning. A forward bias reduces this field. At 300 K, moreover, $k_BT=25.9$ meV is six times $B$. The model suits an undoped, nearly flat-band test structure at about 10 K, where $k_BT=0.86$ meV.

Even there, the layer itself is the main uncertainty. One monolayer is about 0.28 nm, and recomputing the root with the width changed by that amount moves $B$ by $+58$ % or $-47$ %. Changing the depth by $\pm10$ % moves it by $+20$ % or $-19$ %. Both follow mainly from $B_0\propto(V_0L)^2$. The depth may be less certain than 10 %: $V_0=0.10$ eV is 40 % of the gap difference assumed below, and a share of 60 % would give $V_0=0.15$ eV and $B=9.1$ meV. The interface condition is a further uncertainty: the orderings $s=-1/2$ and $s=0$ of part (b) give 3.62 and 3.17 meV in place of 4.14 meV. A layer three or four monolayers thick also strains the effective-mass description, an error that this model cannot size.

The attraction between electron and hole also matters in optical work. With a rough reduced mass $\mu=0.057\,m_e$ and relative permittivity $\epsilon_r\approx13$, the hydrogen formula $(13.6\ \mathrm{eV})(\mu/m_e)/\epsilon_r^2$ gives about 5 meV for bulk GaAs. This is as large as $B$, so the position of an emission line does not give $B$ directly.

Four further effects are small for these numbers:

- **Energy-dependent masses.** Take $m\to m[1+(E-E_c)/E_g]$, with $E_c$ the local band edge and gaps $E_g$ assumed, as inputs, to be 1.25 eV in the well and 1.5 eV in the barrier. The well mass rises to $0.0624\,m_e$ and the barrier mass falls to $0.0668\,m_e$. These changes act in opposite directions, and $B$ moves by $-0.08$ %.
- **In-plane motion.** An in-plane energy $k_BT$ in the barrier is $k_BT\,m_b/m_w$ in the well, so the effective depth is $V_0-k_BT(m_b/m_w-1)$. At 10 K this lowers $B$ by 0.3 %.
- **Finite barriers.** A hard wall at distance $D$ from each well edge replaces the tail by $\sinh[\kappa(D-s)]$, where $s$ is the distance from the edge. This changes $\kappa$ to $\kappa\coth\kappa D$ on the right of (1). For $D=50$ nm, $B$ falls by 0.07 %.
- **Sheet charge.** A density $n=10^9$ cm⁻² produces a field $en/(2\epsilon_r\epsilon_0)=0.07$ kV/cm on each side, well below $F^*$. To first order it shifts the level by about 0.5 % of $B$ relative to the band edge at the well, and it lowers the band edge 50 nm away by about 7.5 % of $B$. Its Fermi energy $\pi\hbar^2n/m_b=0.04$ meV is far below $k_BT$ at 10 K, so the electrons are not degenerate.

The insensitivity to $m_w$ has a practical use within these conditions. For a thin, weakly bound well described by $H$, with $\psi'/m$ continuous, an error in the well mass matters little, whereas errors in the barrier mass, and still more in the product $V_0L$, pass directly into $B$. The statement about the masses rests on that interface condition: raising $m_w$ by 10 % moves $B$ by 0.2 % for $s=-1$, but by 9.5 % for $s=-1/2$ and 20 % for $s=0$.
